# Coincidence sites in a cubic crystal rotated about [001]: a program that tests the result

```python
"""
Result under test: rotating a cubic lattice about [001] by theta with
cos(theta) = 4/5, sin(theta) = 3/5 leaves exactly one site in five common
to the old and new lattices (simple, body-centred and face-centred cubic).
At exactly 36.87 degrees (a rounded value) no off-axis site coincides.

Symbols: a = cube edge; sites are integer triples (m, n, l) in units of a/2.
  sc : m, n, l all even           bcc: m, n, l of equal parity
  fcc: m + n + l even (Ti in TiN) nitrogen: m + n + l odd (N in TiN)
Example: rocksalt TiN barrier film with rough, typical parameters.
"""
from fractions import Fraction
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants
from scipy.spatial import cKDTree

KINDS = ("sc", "bcc", "fcc", "nitrogen")


def is_site(kind, m, n, l):
    """Site rule; works for integers and for integer arrays."""
    if kind == "sc":
        return (m % 2 == 0) & (n % 2 == 0) & (l % 2 == 0)
    if kind == "bcc":
        return (m % 2 == n % 2) & (n % 2 == l % 2)
    if kind == "fcc":
        return (m + n + l) % 2 == 0
    return (m + n + l) % 2 == 1


def ball(kind, radius):
    """All sites of one kind within a ball about the origin."""
    r = np.arange(-radius, radius + 1)
    g = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    g = g[(g**2).sum(axis=1) <= radius**2]
    return g[is_site(kind, g[:, 0], g[:, 1], g[:, 2])]


def turn(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0.0], [s, c, 0.0], [0.0, 0.0, 1.0]])


theta = np.arctan2(3.0, 4.0)
rotation = turn(theta)
print(f"exact coincidence angle: {np.degrees(theta):.7f} degrees")

# Exact count over one period (10 x 10 x 10) from the definition:
# rotate with rational numbers, then ask whether the image is a site.
for kind in KINDS:
    total = common = 0
    for m, n, l in product(range(10), repeat=3):
        if not is_site(kind, m, n, l):
            continue
        total += 1
        x = Fraction(4, 5) * m - Fraction(3, 5) * n
        y = Fraction(3, 5) * m + Fraction(4, 5) * n
        hit = (x.denominator == 1 and y.denominator == 1
               and bool(is_site(kind, int(x), int(y), l)))
        assert hit == ((m - 2 * n) % 5 == 0)
        common += hit
    assert 5 * common == total
    print(f"{kind}: {common} of {total} sites coincide in one period")

# Independent geometric count: match two lattices by nearest distance.
# The tolerance 0.01 covers the surface of the finite ball.
radius = 30
for kind in KINDS:
    sites = ball(kind, radius)
    moved = sites @ rotation.T
    distance, _ = cKDTree(sites).query(moved)
    matched = distance < 1e-9
    fraction = matched.mean()
    assert abs(fraction - 0.2) < 0.01
    print(f"{kind}: matched fraction in a finite ball = {fraction:.4f}")
    if kind == "fcc":
        fcc_common = np.rint(moved[matched]).astype(int)
    if kind == "sc":
        sc_common = np.rint(moved[matched]).astype(int)

# The proposed cells must generate all common sites and nothing else.
fcc_cell = np.array([[3, 1, 0], [-1, 3, 0], [1, 2, 1]])
sc_cell = 2 * np.array([[1, 2, 0], [-2, 1, 0], [0, 0, 1]])
for kind, cell, found in (("fcc", fcc_cell, fcc_common),
                          ("sc", sc_cell, sc_common)):
    coefficients = found @ np.linalg.inv(cell)
    assert np.allclose(coefficients, np.rint(coefficients), atol=1e-9)
    combos = np.array(list(product(range(-3, 4), repeat=3))) @ cell
    back = combos @ rotation
    whole = np.rint(back).astype(int)
    assert np.allclose(back, whole, atol=1e-9)
    assert np.all(is_site(kind, *combos.T))
    assert np.all(is_site(kind, *whole.T))
fcc_primitive = np.array([[1, 1, 0], [1, 0, 1], [0, 1, 1]])
volume_common = abs(np.linalg.det(fcc_cell))
volume_primitive = abs(np.linalg.det(fcc_primitive))
assert abs(volume_common / volume_primitive - 5) < 1e-9
print(f"fcc common cell volume: {volume_common:.1f} (a/2)^3")
print(f"fcc primitive cell volume: {volume_primitive:.1f} (a/2)^3")

# Rounded angle: search all integer points of a disc for coincidences.
r = np.arange(-60, 61)
plane = np.array(np.meshgrid(r, r, indexing="ij")).reshape(2, -1).T
plane = plane[(plane**2).sum(axis=1) <= 60**2]


def disc_hits(angle):
    image = plane @ turn(angle)[:2, :2].T
    return int(np.all(abs(image - np.rint(image)) < 1e-9, axis=1).sum())


rounded = np.radians(36.87)
hits_exact, hits_rounded = disc_hits(theta), disc_hits(rounded)
assert hits_rounded == 1
assert abs(hits_exact / len(plane) - 0.2) < 0.01
print(f"integer points in test disc: {len(plane)}")
print(f"coincidences in disc, exact angle: {hits_exact}")
print(f"coincidences in disc, 36.87 degrees: {hits_rounded}")
print(f"cosine of 36.87 degrees: {np.cos(rounded):.8f}")

# 2 cos(k t) is a monic integer polynomial in x = 2 cos(t).
x = sp.symbols("x")
previous, current = sp.Integer(2), x
for k in range(1, 13):
    poly = sp.Poly(current, x)
    assert poly.LC() == 1 and all(c.is_integer for c in poly.all_coeffs())
    for t in (0.3, 1.1, 2.5):
        value = float(poly.eval(sp.Float(2 * np.cos(t), 30)))
        assert abs(value - 2 * np.cos(k * t)) < 1e-9
    previous, current = current, sp.expand(x * current - previous)

# Worked example: TiN, rough typical cube edge.
a_nm = 0.424
half = a_nm / 2
bulk_spacing = a_nm / np.sqrt(2)
fcc_sites = ball("fcc", 16)
fcc_tree = cKDTree(fcc_sites)
lengths = np.sort(np.linalg.norm(fcc_sites, axis=1))
assert abs(lengths[1] * half - bulk_spacing) < 1e-12
density = 4 / a_nm**3
# Shortest common vector along the boundary line [3 1 0].
along = fcc_common[(fcc_common[:, 2] == 0)
                   & (fcc_common[:, 0] == 3 * fcc_common[:, 1])
                   & (fcc_common[:, 0] > 0)]
repeat = np.linalg.norm(along, axis=1).min() * half
assert abs(repeat - a_nm * np.sqrt(10) / 2) < 1e-12
print(f"TiN cube edge (rough): {a_nm:.3f} nm")
print(f"bulk Ti-Ti spacing: {bulk_spacing:.4f} nm")
print(f"Ti site density: {density:.2f} per nm^3")
print(f"coincident Ti site density: {density / 5:.2f} per nm^3")
print(f"repeat along (310) boundary: {repeat:.4f} nm")
print(f"same repeat: {repeat * constants.nano / constants.angstrom:.3f}"
      " angstrom")

# Loss of match around the origin from angular error and from unequal
# lattice parameters. Patches of near-coincidence recur farther out.
error_deg, misfit = 1.0, 0.002
near = fcc_common[np.linalg.norm(fcc_common, axis=1) < 10]
off_axis = np.linalg.norm(near[:, :2], axis=1)
delta = np.radians(error_deg)
gap, _ = fcc_tree.query(near @ turn(delta).T)
assert np.allclose(gap, 2 * off_axis * np.sin(delta / 2), atol=1e-10)
gap, _ = fcc_tree.query(near * (1 + misfit))
assert np.allclose(gap, misfit * np.linalg.norm(near, axis=1), atol=1e-10)
allowed = bulk_spacing / 10
rounding = abs(rounded - theta)
reach_rounding = allowed / (2 * np.sin(rounding / 2))
reach_error = allowed / (2 * np.sin(delta / 2))
reach_misfit = allowed / misfit
print(f"allowed separation (tenth of Ti-Ti): {allowed:.4f} nm")
print(f"rounding error of the angle: {np.degrees(rounding):.3e} degrees")
print(f"central matched radius, rounded angle: {reach_rounding:.0f} nm")
print(f"assumed angular error: {error_deg:.1f} degree")
print(f"central matched radius, angular error: {reach_error:.2f} nm")
print(f"assumed lattice-parameter difference: {100 * misfit:.1f} %")
print(f"central matched radius, that difference: {reach_misfit:.1f} nm")

# Free thermal expansion, equal in both grains (rough coefficient), lengthens
# the repeat and leaves the coincident fraction unchanged. A film bonded to a
# substrate does not expand freely in its plane.
expansion, t_room, t_use = 9e-6, 300.0, 700.0
growth = expansion * (t_use - t_room)
print(f"expansion coefficient (rough): {expansion:.1e} per K")
print(f"reference and use temperatures: {t_room:.0f} and {t_use:.0f} K")
print(f"common thermal strain: {100 * growth:.2f} %")
print(f"growth of boundary repeat: {repeat * growth:.5f} nm")

# Unrelaxed symmetric (310) boundary: closest Ti sites across the plane,
# with neither grain shifted from the coincidence position. A rigid shift
# of one grain along the plane changes this distance.
normal = np.array([-1.0, 3.0, 0.0]) / np.sqrt(10)
turned = fcc_sites @ rotation.T
lower = fcc_sites[fcc_sites @ normal < 1e-9]
upper = turned[turned @ normal > 1e-9]
closest = cKDTree(lower).query(upper)[0].min() * half
assert abs(closest - a_nm / np.sqrt(10)) < 1e-10
assert closest < bulk_spacing
print(f"closest Ti-Ti across unrelaxed boundary: {closest:.4f} nm")
print(f"ratio to bulk Ti-Ti spacing: {closest / bulk_spacing:.3f}")
print(f"shortfall against bulk spacing: {bulk_spacing - closest:.4f} nm")

print("all tests passed")
```

Running it gives:

```
exact coincidence angle: 36.8698976 degrees
sc: 25 of 125 sites coincide in one period
bcc: 50 of 250 sites coincide in one period
fcc: 100 of 500 sites coincide in one period
nitrogen: 100 of 500 sites coincide in one period
sc: matched fraction in a finite ball = 0.2018
bcc: matched fraction in a finite ball = 0.2028
fcc: matched fraction in a finite ball = 0.2004
nitrogen: matched fraction in a finite ball = 0.1999
fcc common cell volume: 10.0 (a/2)^3
fcc primitive cell volume: 2.0 (a/2)^3
integer points in test disc: 11289
coincidences in disc, exact angle: 2249
coincidences in disc, 36.87 degrees: 1
cosine of 36.87 degrees: 0.79999893
TiN cube edge (rough): 0.424 nm
bulk Ti-Ti spacing: 0.2998 nm
Ti site density: 52.48 per nm^3
coincident Ti site density: 10.50 per nm^3
repeat along (310) boundary: 0.6704 nm
same repeat: 6.704 angstrom
allowed separation (tenth of Ti-Ti): 0.0300 nm
rounding error of the angle: 1.024e-04 degrees
central matched radius, rounded angle: 16783 nm
assumed angular error: 1.0 degree
central matched radius, angular error: 1.72 nm
assumed lattice-parameter difference: 0.2 %
central matched radius, that difference: 15.0 nm
expansion coefficient (rough): 9.0e-06 per K
reference and use temperatures: 300 and 700 K
common thermal strain: 0.36 %
growth of boundary repeat: 0.00241 nm
closest Ti-Ti across unrelaxed boundary: 0.1341 nm
ratio to bulk Ti-Ti spacing: 0.447
shortfall against bulk spacing: 0.1657 nm
all tests passed
```
